# Comment on atomic motion in lines below the Blech threshold: verification in Python

```python
"""Electromigration in a confined line below the Blech threshold.

Result under test: the atomic flux starts at the full electron-wind value and
decays only as a stress gradient -G builds up, G = Z e rho j / Omega.
For blocked ends and zero initial stress the final cathode stress is G L / 2,
and the metal thickness that has crossed position x is G x (L - x) / (2 B).
Symbols: x runs from cathode to anode, stress is positive in tension,
Z = magnitude of effective charge, rho = resistivity, j = current density,
Omega = atomic volume, B = effective modulus, D = effective diffusivity,
kappa = D B Omega / kT, tau = L^2 / (pi^2 kappa).
Independent road: atoms hop between cells at rates set by energy differences.
Material inputs are rough values for tin with fast grain-boundary diffusion,
not measured results.
"""
import math
from types import SimpleNamespace
import numpy as np
from scipy.constants import e, k
from scipy.optimize import brentq

# Inputs in SI units
temperature = 373.0
atomic_volume = 2.7e-29
effective_charge = 18.0
resistivity = 15e-8
modulus = 40e9
diffusivity = 1e-15
current_density = 1e8
critical_stress = 20e6
length = 10e-6
long_length = 40e-6
line_width = 1e-6
line_height = 1e-6
area = line_width * line_height

kT = k * temperature
wind_force = effective_charge * e * resistivity * current_density
G = wind_force / atomic_volume
kappa = diffusivity * modulus * atomic_volume / kT
tau = length**2 / (math.pi**2 * kappa)
wind_flux = diffusivity * wind_force / (atomic_volume * kT)
final_stress = G * length / 2
critical_product = (2 * atomic_volume * critical_stress
                    / (effective_charge * e * resistivity))


def hopping_chain(t_end, line_length, cells=40, mobility=1.0,
                  stress_activated=False, leak_rate=0.0, open_cathode=False):
    """Evolve excess atom numbers using energies of single-atom transfers."""
    dx = line_length / cells
    sites = area * dx / atomic_volume
    excess = np.zeros(cells)
    crossed = np.zeros(cells - 1)
    entered = 0.0
    steps = max(1, math.ceil(t_end / (0.2 * dx**2 / kappa)))
    dt = t_end / steps
    hop_rate = diffusivity / dx**2 * mobility
    energy_scale = 0.5 * modulus * atomic_volume / sites
    for _ in range(steps):
        stored = energy_scale * excess**2
        add_cost = energy_scale * (excess + 1)**2 - stored
        remove_cost = energy_scale * (excess - 1)**2 - stored
        forward = remove_cost[:-1] + add_cost[1:] - wind_force * dx
        backward = add_cost[:-1] + remove_cost[1:] + wind_force * dx
        current = sites * hop_rate * (np.exp(-forward / (2 * kT))
                                      - np.exp(-backward / (2 * kT)))
        if stress_activated:
            face_stress = -modulus * (excess[:-1] + excess[1:]) / (2 * sites)
            current = current * np.exp(atomic_volume * face_stress / kT)
        change = -leak_rate * excess
        change[:-1] -= current
        change[1:] += current
        if open_cathode:
            inward = add_cost[0] - wind_force * dx / 2
            outward = remove_cost[0] + wind_force * dx / 2
            supply = (2 * sites * diffusivity / dx**2
                      * (math.exp(-inward / (2 * kT))
                         - math.exp(-outward / (2 * kT))))
            change[0] += supply
            entered += supply * dt
        crossed += current * dt
        excess = excess + change * dt
    stress = -modulus * excess / sites
    return SimpleNamespace(
        x=(np.arange(cells) + 0.5) * dx,
        faces=np.arange(1, cells) * dx,
        stress=stress,
        gradient=np.diff(stress) / dx,
        cathode=stress[0] + G * dx / 2,
        flux=current / area,
        middle_flux=current[cells // 2 - 1] / area,
        thickness=crossed * atomic_volume / area,
        void_length=entered * atomic_volume / area)


odd = np.arange(1, 800, 2)


def series_stress(x, t, line_length):
    x = np.atleast_1d(x)
    decay = np.exp(-(odd * math.pi / line_length)**2 * kappa * t)
    waves = np.cos(np.outer(x, odd) * math.pi / line_length)
    transient = waves @ (4 * G * line_length / (odd * math.pi)**2 * decay)
    return G * (line_length / 2 - x) - transient


def series_middle_flux(t):
    """Midpoint flux of the short line divided by the wind flux."""
    return float(np.sum(4 / (odd * math.pi) * np.sin(odd * math.pi / 2)
                        * np.exp(-odd**2 * t / tau)))


# Full wind flux at the start, in the short and in the long line
for trial_length in (length, long_length):
    start = hopping_chain(1e-6 * tau, trial_length)
    assert np.allclose(start.flux / wind_flux, 1, atol=1e-4)

# Transient stress and flux; tolerances cover the cell size and time step
for multiple in (0.2, 1.0):
    run = hopping_chain(multiple * tau, length)
    expected = series_stress(run.x, multiple * tau, length)
    assert np.max(np.abs(run.stress - expected)) < 5e-3 * final_stress
    assert abs(run.middle_flux / wind_flux
               - series_middle_flux(multiple * tau)) < 5e-3
at_tau = run

# Early cathode stress does not depend on line length
early_time = 0.2 * tau
early_short = hopping_chain(early_time, length, cells=40)
early_long = hopping_chain(early_time, long_length, cells=160)
early_law = 2 * G * math.sqrt(kappa * early_time / math.pi)
assert abs(early_short.cathode / early_long.cathode - 1) < 1e-3
assert abs(early_short.cathode / early_law - 1) < 1.5e-2

# Balanced end state and total transported thickness
final = hopping_chain(12 * tau, length)
assert np.allclose(final.gradient / -G, 1, atol=1e-3)
assert abs(final.middle_flux / wind_flux) < 1e-4
assert abs(final.cathode / final_stress - 1) < 1e-3
thickness_law = G * final.faces * (length - final.faces) / (2 * modulus)
middle_thickness = G * length**2 / (8 * modulus)
assert np.max(np.abs(final.thickness - thickness_law)) < 1e-3 * middle_thickness
assert final.cathode < critical_stress

# Threshold length: the final cathode stress equals the critical stress
threshold_length = critical_product / current_density
at_threshold = hopping_chain(12 * tau * (threshold_length / length)**2,
                             threshold_length)
assert abs(at_threshold.cathode / critical_stress - 1) < 1e-3

# The long line reaches the critical stress at a finite time
long_tau = tau * (long_length / length)**2
void_time = brentq(lambda t: series_stress(0.0, t, long_length)[0]
                   - critical_stress, 1e-3 * long_tau, 10 * long_tau)
long_run = hopping_chain(void_time, long_length, cells=80)
assert abs(long_run.cathode / critical_stress - 1) < 1e-2

# Diffusivity that varies in space or with stress leaves the end state alone
grains = np.repeat([1.0, 0.4, 0.7, 0.5], 8)[:29]
uneven = hopping_chain(30 * tau, length, cells=30, mobility=grains)
assert np.allclose(uneven.gradient / -G, 1, atol=1e-3)
activated = hopping_chain(12 * tau, length, stress_activated=True)
assert np.allclose(activated.gradient / -G, 1, atol=1e-3)
activated_tau = hopping_chain(tau, length, stress_activated=True)
activated_shift = (np.max(np.abs(activated_tau.stress - at_tau.stress))
                   / final_stress)


# Existing flat void at the cathode: growth and saturation
def void_fraction(t):
    m = np.arange(200)
    n = 2 * m + 1
    return 1 - 32 / math.pi**3 * float(np.sum(
        (-1.0)**m / n**3 * np.exp(-n**2 * t / (4 * tau))))


void_limit = G * length**2 / (2 * modulus)
for multiple in (4, 40):
    void_run = hopping_chain(multiple * tau, length, cells=30,
                             open_cathode=True)
    assert abs(void_run.void_length / void_limit
               - void_fraction(multiple * tau)) < 5e-3
assert np.allclose(void_run.gradient / -G, 1, atol=2e-3)


# A leak that relaxes tension and compression alike prevents full cancellation
def leak_flux(relaxation_time):
    decay_length = math.sqrt(kappa * relaxation_time)
    return 1 - 1 / math.cosh(length / (2 * decay_length))


leaky = hopping_chain(12 * tau, length, leak_rate=1 / tau)
assert abs(leaky.middle_flux / wind_flux - leak_flux(tau)) < 3e-3

# Sizes of neglected effects, from rough inputs
oxide_thickness = 1e-6
oxide_conductivity = 1.4
joule_rise = (resistivity * current_density**2 * line_height
              * oxide_thickness / oxide_conductivity)
heat_of_transport = 1.0 * e
thermal_force_ratio = (heat_of_transport * joule_rise
                       / (temperature * length * wind_force))
vacancy_energy = 0.5 * e
vacancy_storage = (math.exp(-vacancy_energy / kT)
                   * modulus * atomic_volume / kT)
resistivity_ratio = 1.4
low_factor = 3 / (2 + resistivity_ratio)
high_factor = resistivity_ratio * low_factor
expansion_mismatch = 19e-6
thermal_stress_per_K = 3 * modulus * expansion_mismatch
cooling_margin = (critical_stress - final_stress) / thermal_stress_per_K
grain_modulus = 50e9
grain_expansion_difference = 15e-6
grain_stress_per_K = grain_modulus * grain_expansion_difference
surface_energy = 0.6
void_surface_stress = 2 * surface_energy / (line_width / 2)
one_percent_time = brentq(lambda t: series_middle_flux(t) - 0.01,
                          tau, 10 * tau)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Rough inputs for tin; void-opening stress is assumed")
show("temperature", temperature, "K")
show("atomic volume", atomic_volume * 1e27, "nm^3")
show("effective charge magnitude", effective_charge)
show("resistivity", resistivity * 1e8, "uOhm cm")
show("effective modulus", modulus / 1e9, "GPa")
show("effective diffusivity", diffusivity * 1e4, "cm^2/s")
show("current density", current_density / 1e4, "A/cm^2", 5)
show("short, long line", length * 1e6, f"and {long_length * 1e6:.4g} um")
show("line width and height", line_width * 1e6, "um each")
show("void-opening stress", critical_stress / 1e6, "MPa")
print("Derived quantities")
show("wind force per atom", wind_force / e * 1e-6, "eV/um")
show("balancing gradient G", G / 1e12, "MPa/um")
show("stress diffusivity kappa", kappa * 1e12, "um^2/s")
show("time constant tau, short line", tau, "s")
show("initial flux", wind_flux * 1e-18, "atoms/(nm^2 s)")
show("initial drift speed", wind_flux * atomic_volume * 1e9, "nm/s")
show("short-line jL", current_density * length / 100, "A/cm")
show("long-line jL", current_density * long_length / 100, "A/cm")
show("threshold jL", critical_product / 100, "A/cm")
show("threshold length", threshold_length * 1e6, "um")
for multiple in (0.1, 0.5, 1, 2, 5):
    cathode = series_stress(0.0, multiple * tau, length)[0] / 1e6
    print(f"t/tau={multiple:g}: midpoint J/J0={series_middle_flux(multiple * tau):.4f}"
          f", cathode stress={cathode:.3f} MPa")
show("midpoint flux down to 1% at", one_percent_time, "s")
show("final cathode stress, short line", final_stress / 1e6, "MPa")
show("final cathode stress, long, if no void", G * long_length / 2e6, "MPa")
show("long line reaches void stress at", void_time, "s")
show("early comparison time", early_time, "s")
show("chain cathode stress then, short", early_short.cathode / 1e6, "MPa")
show("chain cathode stress then, long", early_long.cathode / 1e6, "MPa")
show("thickness moved past midpoint", middle_thickness * 1e9, "nm")
show("atoms moved past midpoint", middle_thickness * area / atomic_volume)
show("random-walk rms distance in tau",
     math.sqrt(2 * diffusivity * tau) * 1e9, "nm")
show("saturated growth of existing void", void_limit * 1e9, "nm")
print("Neglected effects, rough sizes")
show("stress-dependent D: largest shift at tau / final stress",
     activated_shift, digits=2)
show("Joule temperature rise", joule_rise * 1e3, "mK", 2)
show("thermal force / wind force", thermal_force_ratio, digits=2)
show("vacancy storage / elastic storage", vacancy_storage, digits=2)
show("final stress, low-resistivity axis", final_stress * low_factor / 1e6, "MPa", 3)
show("final stress, high-resistivity axis", final_stress * high_factor / 1e6, "MPa", 3)
show("mean tension per K of cooling", thermal_stress_per_K / 1e6, "MPa/K", 2)
show("cooling that uses up the margin", cooling_margin, "K", 2)
show("grain misfit stress per K", grain_stress_per_K / 1e6, "MPa/K", 2)
show("surface-tension stress of round void", void_surface_stress / 1e6, "MPa", 2)
show("lasting J/J0, leak time 100 tau", leak_flux(100 * tau), digits=3)
show("lasting J/J0, leak time tau", leak_flux(tau), digits=3)
print("finished without a failed check")
```

Printed output:

```
Rough inputs for tin; void-opening stress is assumed
temperature: 373 K
atomic volume: 0.027 nm^3
effective charge magnitude: 18
resistivity: 15 uOhm cm
effective modulus: 40 GPa
effective diffusivity: 1e-11 cm^2/s
current density: 10000 A/cm^2
short, long line: 10 and 40 um
line width and height: 1 um each
void-opening stress: 20 MPa
Derived quantities
wind force per atom: 0.00027 eV/um
balancing gradient G: 1.602 MPa/um
stress diffusivity kappa: 0.2097 um^2/s
time constant tau, short line: 48.31 s
initial flux: 0.3111 atoms/(nm^2 s)
initial drift speed: 0.0084 nm/s
short-line jL: 10 A/cm
long-line jL: 40 A/cm
threshold jL: 24.97 A/cm
threshold length: 24.97 um
t/tau=0.1: midpoint J/J0=0.9991, cathode stress=1.820 MPa
t/tau=0.5: midpoint J/J0=0.7675, cathode stress=4.064 MPa
t/tau=1: midpoint J/J0=0.4683, cathode stress=5.622 MPa
t/tau=2: midpoint J/J0=0.1723, cathode stress=7.132 MPa
t/tau=5: midpoint J/J0=0.0086, cathode stress=7.967 MPa
midpoint flux down to 1% at: 234.2 s
final cathode stress, short line: 8.011 MPa
final cathode stress, long, if no void: 32.04 MPa
long line reaches void stress at: 594.3 s
early comparison time: 9.663 s
chain cathode stress then, short: 2.58 MPa
chain cathode stress then, long: 2.58 MPa
thickness moved past midpoint: 0.5007 nm
atoms moved past midpoint: 1.854e+07
random-walk rms distance in tau: 310.8 nm
saturated growth of existing void: 2.003 nm
Neglected effects, rough sizes
stress-dependent D: largest shift at tau / final stress: 0.0014
Joule temperature rise: 1.1 mK
thermal force / wind force: 0.0011
vacancy storage / elastic storage: 3.7e-05
final stress, low-resistivity axis: 7.07 MPa
final stress, high-resistivity axis: 9.9 MPa
mean tension per K of cooling: 2.3 MPa/K
cooling that uses up the margin: 5.3 K
grain misfit stress per K: 0.75 MPa/K
surface-tension stress of round void: 2.4 MPa
lasting J/J0, leak time 100 tau: 0.0122
lasting J/J0, leak time tau: 0.601
finished without a failed check
```
